# Fowler-Nordheim injection at a field hot spot in an HfO2 stack

**Problem.** Electrons are injected from the substrate into a 6 nm silica layer covered by 10 nm of HfO2. The average field in the silica is $F=8$ MV/cm, and the Fowler-Nordheim slope has magnitude $B=242$ MV/cm, so that the exponential factor is

$$P(F)=e^{-B/F}.$$

At a hot spot the silica field is $gF$ with $g=1.2$. By what factor $R=P(gF)/P(F)$ does the exponential factor rise there? What does this mean for the current, and when does the estimate fail?

Here $F$ and $B$ are positive magnitudes and $e>0$ is the elementary charge. The barrier height and the tunnelling mass are the same at the hot spot as elsewhere.

## A tempting solution

The exponent has magnitude $B/F=242/8=30.25$. The field rises by 20%, so the exponent seems to improve by 20%:

$$\Delta\ln P=0.2\times30.25=6.05,\qquad R=e^{6.05}\approx424 .$$

## Where it goes wrong

The exponent is proportional to $1/F$, not to $F$. When the field is multiplied by 1.2, $B/F$ is divided by 1.2 and falls by one sixth, not one fifth.

The tempting solution follows the tangent to $\ln P=-B/F$. Its slope is $B/F^2$, so a field change $(g-1)F$ gives $(B/F)(g-1)$. The curve bends below this tangent, since its second derivative, $-2B/F^3$, is negative. The excess in the logarithm is

$$\frac BF\left[(g-1)-\left(1-\frac1g\right)\right]=\frac BF\,\frac{(g-1)^2}{g}=30.25\times\frac{0.04}{1.2}=1.01 .$$

An error of 1.01 in a logarithm is a factor of 2.7. The tangent serves only if this excess is much smaller than one; a small $g-1$ is not enough when $B/F$ is large.

## The right solution

Taking the ratio before any approximation gives

$$\ln R=-\frac{B}{gF}+\frac BF=\frac BF\left(1-\frac1g\right)=\frac{30.25}{6}=5.04,$$

$$\boxed{R=e^{5.04}\approx155 .}$$

The factor itself rises from $7.3\times10^{-14}$ to $1.13\times10^{-11}$.

## Why the exponent is $B/F$

Let $\phi$ be the barrier height above the emitter Fermi level and $m$ the tunnelling mass in silica. For an electron at the Fermi level the barrier is $\phi-eFx$, which vanishes at $x_t=\phi/(eF)$. The WKB exponent is twice the integrated decay constant. With $u=\phi-eFx$ and $dx=-du/(eF)$,

$$\frac{2\sqrt{2m}}{\hbar}\int_0^{x_t}\sqrt{\phi-eFx}\,dx
=\frac{2\sqrt{2m}}{\hbar eF}\int_0^\phi\sqrt u\,du
=\frac{4\sqrt{2m}\,\phi^{3/2}}{3e\hbar F}.$$

This is $B/F$, with

$$B=\frac{4\sqrt{2m}\,\phi^{3/2}}{3e\hbar},\qquad
m=\frac12\left(\frac{3e\hbar B}{4\phi^{3/2}}\right)^2 .$$

For a rough barrier of 3.1 eV, the given slope implies $m=0.42\,m_e$.

The derivation requires the electron to leave the barrier inside the silica. Since 8 MV/cm is 0.8 V/nm, $x_t=3.1/0.8=3.9$ nm; at the hot spot it is 3.2 nm. Both are less than 6 nm. The HfO2 must not form a second barrier either. Its band edge starts about 1.5 eV above the emitter Fermi level at zero field. The silica lowers it by $0.8\times6=4.8$ eV, to 3.3 eV below the electron's energy, so it adds no second barrier, although its interface can still reflect part of the wave.

## Does wave matching change the ratio?

WKB leaves out the matching at the emitter. To include it, define

$$\ell=\left(\frac{\hbar^2}{2meF}\right)^{1/3},\qquad \zeta=\frac{x_t-x}{\ell}.$$

The Schrödinger equation in the oxide becomes $\psi_{\zeta\zeta}=\zeta\psi$. The solution moving away from the emitter is $\psi=\mathrm{Bi}(\zeta)+i\,\mathrm{Ai}(\zeta)$, because its phase at large $x$ grows with $x$. The Wronskian $\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\,\mathrm{Bi}=1/\pi$ gives the transmitted flux $\hbar/(\pi m\ell)$.

Let the emitter have free-electron mass $m_e$ and wave number $k$. Continuity of $\psi$ and of its derivative divided by mass gives the incident amplitude

$$A=\frac12\left[\psi(0)+\frac{m_e}{ikm}\psi'(0)\right].$$

Dividing the transmitted flux by the incident flux $\hbar k|A|^2/m_e$ gives

$$T=\frac{m_e}{\pi mk\ell|A|^2}.$$

For a thick barrier, $\zeta_0=x_t/\ell$ is large and Bi dominates at $x=0$. Let $\kappa_0=\sqrt{2m\phi}/\hbar=\sqrt{\zeta_0}/\ell$. Then $\psi'(0)\approx-\kappa_0\psi(0)$. Also, $\psi(0)^2\approx e^{B/F}/(\pi\sqrt{\zeta_0})$, since $\tfrac43\zeta_0^{3/2}=B/F$. With $\rho=m_e\kappa_0/(mk)$,

$$|A|^2\approx\frac{1+\rho^2}{4}\,\frac{e^{B/F}}{\pi\sqrt{\zeta_0}},\qquad
T\approx\frac{4\rho}{1+\rho^2}\,e^{-B/F}.$$

At this order the prefactor does not depend on the field and cancels from the ratio. The full Airy expression gives a ratio of 154.9 for an emitter kinetic energy of 5 eV and 155.1 for 0.2 eV. Matching at the emitter therefore hardly changes the ratio.

This calculation lets the silica continue without end. In the stack, a sharp HfO2 interface about 2 nm beyond the exit reflects part of the wave. If the electron stays coherent over that distance, interference can change the transmission ratio by about a factor of two. The value 155 is the ratio of the exponential factors alone.

## From the factor to the current

Take a deep free-electron emitter at zero temperature, with transmission $D$ depending on the normal energy $E$ alone. Use $v_x\,dk_x=dE/\hbar$. The occupied parallel states fill a disk of area $2\pi m_e(E_F-E)/\hbar^2$ in wave-vector space. Including spin,

$$J=\frac{em_e}{2\pi^2\hbar^3}\int(E_F-E)\,D(E)\,dE .$$

An electron at depth $\varepsilon=E_F-E$ faces the barrier $\phi+\varepsilon$. To first order in $\varepsilon$, and with the matching prefactor set to one,

$$D\approx e^{-B/F-\varepsilon/d},\qquad
\frac1d=\frac{3B}{2F\phi}=\frac{2\sqrt{2m\phi}}{e\hbar F}.$$

Since $\int_0^\infty\varepsilon e^{-\varepsilon/d}d\varepsilon=d^2$,

$$J=\frac{e^3m_e}{16\pi^2\hbar m\phi}\,F^2e^{-B/F}.$$

The current density therefore rises by $g^2R=1.44\times154.7=223$, not by 155. Integration over energy without the linear expansion gives 221.5, from $5.3\times10^{-6}$ to $1.2\times10^{-3}$ A/cm². These absolute values inherit the simplified emitter and the unit matching prefactor. The current ratios here and below also leave out reflection at the HfO2 interface.

If a fraction $a$ of the area is hot, it carries half of the total current when $aJ(gF)=(1-a)J(F)$. Hence $a=1/(1+223)$, or about 0.45%. A current averaged over the gate can thus be dominated by a very small part of it.

**Temperature.** At temperature $T_e$, integration by parts turns the supply integral into one over the Fermi function. With $u=E-E_F$, $p=1/d$ and $k_B$ Boltzmann's constant, the integral needed is

$$I=\int_{-\infty}^{\infty}\frac{e^{pu}}{1+e^{u/k_BT_e}}\,du,\qquad 0<pk_BT_e<1 .$$

Shifting $u$ by $2\pi ik_BT_e$ multiplies the integrand by $e^{2\pi ipk_BT_e}$. The pole enclosed, at $u=i\pi k_BT_e$, has residue $-k_BT_ee^{i\pi pk_BT_e}$. Therefore

$$I\left(1-e^{2\pi ipk_BT_e}\right)=-2\pi ik_BT_e\,e^{i\pi pk_BT_e},\qquad
I=\frac{\pi k_BT_e}{\sin(\pi k_BT_e/d)} .$$

At zero temperature $I=d$, so heating multiplies the current by $(\pi k_BT_e/d)/\sin(\pi k_BT_e/d)$. At 300 K this is 1.28 for the average field, where $d=0.068$ eV, and 1.18 at the hot spot, where $d=0.082$ eV. Heating helps the weaker field more, and the current ratio falls to about 205 in the direct energy integration. At 400 K it is about 191.

**A shallow emitter.** If the occupied band is only $w=0.2$ eV deep, the supply integral becomes

$$\int_0^w\varepsilon e^{-\varepsilon/d}d\varepsilon=d^2\left[1-\left(1+\frac wd\right)e^{-w/d}\right].$$

The bracket is smaller at the hot spot, where $d$ is larger, so more of the contributing tail is missing. With the matching prefactor still set to one, the zero-temperature current ratio becomes about 198.

## When the barrier has another shape

**Image force.** With relative optical permittivity $\epsilon_r$, the image potential adds $-e^2/(16\pi\epsilon_0\epsilon_rx)$ to the barrier. The top lies where $eF=e^2/(16\pi\epsilon_0\epsilon_rx^2)$. There the field term and the image term are equal, and their sum lowers the top by

$$2eFx=\sqrt{\frac{e^3F}{4\pi\epsilon_0\epsilon_r}}=0.74\ \text{eV}$$

for $\epsilon_r=2.1$, a rough value. With $\phi$ and $m$ held fixed, the WKB factor at the average field increases 13.5-fold. At the hot spot it increases by $13.5\times146/154.7=12.7$. These increases nearly cancel, leaving a WKB ratio of $R=146$. The slope between the two fields is then $242\times\ln146/5.04\approx239$ MV/cm, so a measured slope of 242 MV/cm would call for slightly different barrier parameters.

**A hot spot that fades with depth.** Suppose the extra field decays over a length $L$ from the injecting surface. In this one-dimensional model the barrier is

$$V(x)=\phi-eF\left[x+(g-1)L\left(1-e^{-x/L}\right)\right].$$

For $L\gg x_t$ the bracket tends to $gx$ and the uniform result returns. For shorter $L$, the deeper part of the path sees less enhancement. The WKB ratio is 119 for $L=20$ nm, 58 for 5 nm and 20 for 2 nm. The factor of 155 thus requires an enhancement that persists well beyond the tunnelling distance; a high field at the surface alone does not secure it.

**A thin interlayer.** Now take 1 nm of silica under 3 nm of HfO2, keeping the silica field at 8 MV/cm. With rough relative permittivities of 3.9 and 20, and no interface charge, continuity of displacement gives an HfO2 field of $8\times3.9/20=1.56$ MV/cm. The silica drops only 0.8 eV, so its barrier is still 2.3 eV high at the interface. The HfO2 barrier begins at $1.5-0.8=0.7$ eV and falls by 0.47 eV over 3 nm. The electron is therefore still under the barrier at the far side. With an HfO2 tunnelling mass of $0.2\,m_e$, also rough, the WKB exponent is 20.2. Raising both fields by 1.2 increases the WKB factor only about 20-fold; matching at the interfaces, left out here, can change this number noticeably. The slope of 242 MV/cm does not describe this stack.

## Beside a real stack

The 6 nm silica layer belongs to the regime of thick-oxide or charge-storage stacks. An interlayer near 1 nm is closer to a logic gate, for which the main result should not be used. The hot-spot field of 9.6 MV/cm is 96% of a rough breakdown field of 10 MV/cm, so these are stress conditions, with little margin. For the thick stack, uniform enhancement through the oxide is a fragile assumption: a decay length of 5 nm reduces $R$ from 155 to 58. Charge trapped during stress would also alter the local field and is not included. The remaining computed values are in the numerical output below.

## Computed results

```
slope magnitude B = 242 MV/cm
average field F = 8.0 MV/cm
enhancement g = 1.2
local field = 9.6 MV/cm
barrier (rough) = 3.1 eV
oxide mass implied by B = 0.421 m_e
silica, HfO2 thickness = 6, 10 nm
permittivities silica, HfO2 = 3.9, 20
HfO2 field = 1.56 MV/cm
HfO2 offset, mass = 1.5 eV, 0.2 m_e
exit distance, average field = 3.875 nm
exit distance, local field = 3.229 nm
B/F = 30.250
B/(gF) = 25.208
ln R = 5.0417
exp(-B/F) = 7.288e-14
exp(-B/(gF)) = 1.128e-11
R, formula = 154.73
R, barrier quadrature = 154.73
R, Airy, 5 eV emitter = 154.86
R, Airy, 0.2 eV emitter = 155.14
linear estimate of R = 424
current ratio g^2 R = 222.8
current ratio, energy integral = 221.5
J average, FN formula = 5.50e-06 A/cm2
J average, energy integral = 5.33e-06 A/cm2
J local, energy integral = 1.18e-03 A/cm2
area for half the current = 0.449 %
decay energy d at F = 0.0683 eV
decay energy d at gF = 0.0820 eV
thermal factor 300 K at F = 1.281
thermal factor 300 K at gF = 1.184
current ratio at 300 K = 204.6
current ratio at 400 K = 190.6
emitter depth, shallow case = 0.2 eV
current ratio, shallow, 0 K = 197.7
J with parallel-mass effect = 2.25e-06 A/cm2
current ratio, parallel mass = 221.5
optical permittivity (rough) = 2.1
image lowering at F = 0.741 eV
image force raises factor by = 13.5
R with image force = 146.0
R, enhancement decay length 2 nm = 19.7
R, enhancement decay length 5 nm = 58.0
R, enhancement decay length 20 nm = 118.7
breakdown field (rough) = 10 MV/cm
local/breakdown field = 0.96
thin stack silica, HfO2 = 1, 3 nm
thin stack WKB exponent at F = 20.20
thin stack R = 19.6
```
